## Appendix: Stiffness, size and helicity of a Néel texture from its directions and energy

### Model and data

The Néel vector $\mathbf n$ of a La₂CuO₄ plane, with $|\mathbf n|=1$, is modelled as a classical, isotropic O(3) field with static energy

$$E=\frac{\rho_s}{2}\int\left(|\partial_x\mathbf n|^2+|\partial_y\mathbf n|^2\right)d^2r .$$

Energies are measured from the uniform Néel state. The texture is smooth, tends to $\mathbf n=+\hat{\mathbf z}$ at infinity and has topological charge of magnitude 1, where

$$N=\frac1{4\pi}\int\mathbf n\cdot(\partial_x\mathbf n\times\partial_y\mathbf n)\,d^2r .$$

It has the least energy that this charge permits. Its centre, where $\mathbf n=-\hat{\mathbf z}$, is the origin.

The readings below were made up for this exercise and rounded. The position is $(r,\varphi)$; the polar and azimuthal angles of $\mathbf n$ are $\theta$ and $\Phi$.

| $r$ (nm) | $\varphi$ (°) | $\theta$ (°) | $\Phi$ (°) |
|---|---|---|---|
| 2 | 0 | 131 | 38 |
| 3 | 90 | 109 | 126 |
| 5 | 180 | 82 | 217 |
| 8 | 270 | 56 | 308 |

Each direction has a standard error $\delta=$ 1° along each of two perpendicular tangents to the unit sphere. The energy inside a disc of radius $L=$ 20 nm about the centre is $E_L=$ 288 meV, with standard error $\sigma_E=$ 3 meV. These errors include rounding and are independent; positions and $L$ have no error.

**Problem.** Find the sign of $N$, the radius $R$ at which $\mathbf n$ lies in the plane, the helicity $\gamma$, the stiffness $\rho_s$ and the nearest-neighbour exchange $J$, with their standard errors.

### The minimum-energy texture

Let $\sigma=\pm1$. Since $\mathbf n$ is perpendicular to its derivatives,

$$|\partial_x\mathbf n+\sigma\,\mathbf n\times\partial_y\mathbf n|^2=|\partial_x\mathbf n|^2+|\partial_y\mathbf n|^2-2\sigma\,\mathbf n\cdot(\partial_x\mathbf n\times\partial_y\mathbf n).$$

The left side is non-negative. Integrating with $\sigma=\operatorname{sign}N$ gives the Belavin–Polyakov bound

$$E\ge4\pi\rho_s|N| .$$

Equality requires $\partial_x\mathbf n=-\sigma\,\mathbf n\times\partial_y\mathbf n$. In the stereographic field $w=\tan(\theta/2)\,e^{i\Phi}$, the rotation $\mathbf n\times$ of a tangent vector is multiplication by $i$. The condition becomes $\partial_xw=-i\sigma\,\partial_yw$, so $w$ is a holomorphic function of $z=x+iy$ for $N>0$ and an antiholomorphic one for $N<0$. With poles allowed and a uniform limit at infinity, $w$ is rational, of degree $|N|$.

For $|N|=1$, the zero at infinity and the pole at the origin leave

$$w=\frac{Re^{i\gamma}}{z}\;(N=+1),\qquad w=\frac{Re^{i\gamma}}{\bar z}\;(N=-1).$$

Both have $\tan(\theta/2)=R/r$. Their azimuths are $\Phi=\gamma-\varphi$ and $\Phi=\gamma+\varphi$ respectively.

### Charge, radius and helicity

Between the first two rows, $\Phi+\varphi$ changes by 178°, whereas $\Phi-\varphi$ changes by 2°. The standard error of either change is 1.7°. The data therefore select $N=-1$.

Each row gives the estimates

$$u_i=\ln\left(r_i\tan\frac{\theta_i}{2}\right),\qquad \gamma_i=\Phi_i-\varphi_i$$

of $\ln R$ and $\gamma$, with lengths in nm inside the logarithm. A small change of direction has tangent components $d\theta$ and $\sin\theta\,d\Phi$, and

$$d\ln w=\frac{d\theta}{\sin\theta}+i\,d\Phi .$$

Thus $u_i$ and $\gamma_i$ both have standard error $\delta/\sin\theta_i$, with $\delta$ in radians. Inverse-variance weighting gives

$$\ln R=\frac{\sum_i u_i\sin^2\theta_i}{\sum_i\sin^2\theta_i},\qquad
\gamma=\frac{\sum_i\gamma_i\sin^2\theta_i}{\sum_i\sin^2\theta_i},$$

$$\sigma_{\ln R}=\sigma_\gamma=\frac{\delta}{\sqrt{\sum_i\sin^2\theta_i}} .$$

Errors in the weights multiply residuals that are themselves of first order in the data errors, so they do not enter at first order. The results are $R=$ 4.29 ± 0.04 nm and $\gamma=$ 37.1 ± 0.6°.

### Stiffness

For this texture the energy density is $4\rho_sR^2/(r^2+R^2)^2$. Integration over the disc gives

$$E_L=4\pi\rho_s\frac{L^2}{L^2+R^2},\qquad
\rho_s=\frac{E_L}{4\pi}\left(1+\frac{R^2}{L^2}\right).$$

As $L\to\infty$ the energy becomes $4\pi\rho_s$, independent of $R$ and $\gamma$. The total energy thus fixes $\rho_s$ but neither of the other two.

Differentiating $\ln\rho_s$ and adding the independent errors in quadrature,

$$\left(\frac{\sigma_\rho}{\rho_s}\right)^2=\left(\frac{\sigma_E}{E_L}\right)^2+\left(\frac{2R^2}{L^2+R^2}\,\sigma_{\ln R}\right)^2 .$$

The two relative errors on the right, before squaring, are 0.010 and 8.7 × 10⁻⁴; the energy reading dominates. Hence $\rho_s=$ 23.97 ± 0.25 meV.

### Exchange

Take $J\sum\mathbf S_i\cdot\mathbf S_j$, with each nearest-neighbour bond of a square lattice counted once, and classical spins $\mathbf S_i=\pm S\mathbf n_i$ of alternating sign. Relative to the uniform state, a bond costs

$$JS^2(1-\mathbf n_i\cdot\mathbf n_j)=\frac{JS^2}{2}|\mathbf n_i-\mathbf n_j|^2 .$$

For $\mathbf n$ varying slowly over the lattice spacing $a$, the squared difference is $a^2|\partial_\mu\mathbf n|^2$ along bond direction $\mu$. Each cell of area $a^2$ has one bond per direction, so $a$ cancels and $\rho_s=JS^2$.

With an assumed spin length $S=$ 0.5, this model gives $J=$ 95.9 ± 1.0 meV. Because $S$ is held fixed, $J$ and $\rho_s$ have the same relative error.